**Interband tunnelling of a massive Dirac monolayer in a uniform field**

The program tests $T(k_y)=\exp[-\pi(\Delta^2+A^2k_y^2)/(AF)]$, where $A=\hbar v$, $\Delta$ is half the gap, $F$ is the force on the electron and $k_y$ is the conserved transverse wavevector. It asserts that the action integrated from eigenvalues of the wavevector matrix agrees with the formula; the largest relative error is $9.7\times10^{-8}$. It also asserts agreement with full two-component scattering solutions for weak and strong barriers, where the largest relative error is $3.5\times10^{-4}$. For two gaps, the variance, fourth moment and integral of the computed transmission are asserted to match a Gaussian of variance $F/(2\pi A)$. A sum over lead states confirms that the incident flux per energy is the same at three values of $k_y$. For rough parameters in the regime of monolayer MoS$_2$ at 5 MV/cm, the output gives $T_0=2.3\times10^{-6}$ and a width of 0.477 nm$^{-1}$. Among the neglected effects that are sized, a larger gap and a non-uniform field change the probability most.

## Numerical verification

```python
# Result under test: interband tunnelling of a massive Dirac monolayer,
#   H = A (kx sx + ky sy) + D sz - F x,
#   T(ky) = exp(-pi (D^2 + A^2 ky^2) / (A F)),
# so the transmitted flux is Gaussian in ky with variance F / (2 pi A).
# A = hbar*v (eV nm), D = half gap (eV), F = force on the electron (eV/nm),
# ky = conserved transverse wavevector (1/nm), eps = E - U(x) = local energy.
# Tests in scaled units use A = F = 1.
import numpy as np
from scipy.integrate import solve_ivp
from scipy.special import erf
from scipy import constants as const

SX = np.array([[0, 1], [1, 0]], dtype=complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0 + 0j, -1.0])


def tunnel_formula(A, F, D, ky):
    return np.exp(-np.pi * (D**2 + A**2 * ky**2) / (A * F))


def wavevector_matrices(A, D, ky):
    # H psi = E psi is psi' = i (eps P - Q) psi
    return SX / A, SX @ (A * ky * SY + D * SZ) / A


def flux(u):
    return np.real(np.conj(u) @ SX @ u)


def lead_modes(matrix):
    # columns: mode with positive flux, mode with negative flux
    values, vectors = np.linalg.eig(matrix)
    assert np.max(np.abs(values.imag)) < 1e-8
    order = np.argsort([-flux(vectors[:, j]) for j in range(2)])
    return vectors[:, order]


def scattering(A, F, D, ky, half_drop):
    # uniform field for |eps| < half_drop, flat potential outside, E = 0
    P, Q = wavevector_matrices(A, D, ky)
    X = half_drop / F
    out = lead_modes(half_drop * P - Q)[:, 0]
    sol = solve_ivp(lambda x, y: 1j * ((F * x * P - Q) @ y), (X, -X), out,
                    method="DOP853", rtol=1e-9, atol=1e-11)
    assert sol.success
    left = lead_modes(-half_drop * P - Q)
    amplitude = np.linalg.solve(left, sol.y[:, -1])
    return flux(out) / (abs(amplitude[0])**2 * flux(left[:, 0]))


# ---------- inputs of the example (rough, regime of monolayer MoS2) ----------
gap, A, field_MV_cm, overlap = 1.7, 0.35, 5.0, 0.3
spin_split, gap_rise, lattice, mass_ratio = 0.15, 0.3, 0.32, 1.2
temperature = 300.0
D = gap / 2
F = field_MV_cm * 1e8 * 1e-9          # MV/cm -> V/m -> V/nm
drop = gap + overlap
half = drop / 2
sigma = np.sqrt(F / (2 * np.pi * A))
T0 = tunnel_formula(A, F, D, 0.0)
S0 = -np.log(T0)

# ---------- test: action from eigenvalues of the wavevector matrix ----------
action_error = 0.0
for ky in (0.0, 0.5, 1.0):
    P, Q = wavevector_matrices(A, D, ky)
    n = 40000
    eps = (np.arange(n) + 0.5) / n * 2.4 - 1.2
    kx = np.linalg.eigvals(eps[:, None, None] * P - Q)
    action = 2 * np.sum(np.max(kx.imag, axis=1)) * (2.4 / n) / F
    exact = -np.log(tunnel_formula(A, F, D, ky))
    action_error = max(action_error, abs(action / exact - 1))
assert action_error < 1e-4

# ---------- test: full scattering, weak and strong barriers ----------
scatter_error = 0.0
for mass, ky in ((0.2, 0.0), (0.3, 0.4), (1.0, 0.0), (0.9, -0.7), (1.5, 0.3)):
    ratio = scattering(1, 1, mass, ky, 12.0) / tunnel_formula(1, 1, mass, ky)
    scatter_error = max(scatter_error, abs(ratio - 1))
assert scatter_error < 3e-3           # ends of the finite field region

# ---------- test: shape, width and integral of transmitted flux ----------
ky_grid = np.linspace(-2.0, 2.0, 21)
shape = []
for mass in (0.5, 1.2):
    T = np.array([scattering(1, 1, mass, k, 10.0) for k in ky_grid])
    variance = np.sum(T * ky_grid**2) / np.sum(T)
    kurtosis = np.sum(T * ky_grid**4) / np.sum(T) / variance**2
    area = np.sum(T) * (ky_grid[1] - ky_grid[0])
    shape.append((mass, variance, kurtosis))
    assert abs(variance * 2 * np.pi - 1) < 5e-3
    assert abs(kurtosis - 3) < 2e-2
    assert abs(area / np.exp(-np.pi * mass**2) - 1) < 5e-3

# ---------- test: incident flux per energy does not depend on ky ----------
kx = np.linspace(0, 1.2, 20001)
flux_sums = []
for ky in (0.0, 0.3, 0.5):
    H = kx[:, None, None] * SX + ky * SY + SZ
    energy, states = np.linalg.eigh(H)
    upper = states[:, :, 1]
    velocity = np.einsum("ni,ij,nj->n", upper.conj(), SX, upper).real
    inside = (energy[:, 1] > 1.2) & (energy[:, 1] < 1.4)
    flux_sums.append(np.sum(velocity[inside]) * (kx[1] - kx[0]))
assert max(abs(f - 0.2) for f in flux_sums) < 2e-4


# ---------- neglected effects: action for a general in-gap dispersion -------
def action_general(k_squared, ky=0.0, uniform=True):
    # k_squared(eps) is the on-shell value of kx^2 + ky^2, negative in the gap
    n = 400000
    top = 0.999 * half
    eps = ((np.arange(n) + 0.5) / n * 2 - 1) * top
    slope = F if uniform else F * (1 - (eps / half)**2)
    kappa = np.sqrt(np.maximum(ky**2 - k_squared(eps), 0))
    return 2 * np.sum(kappa / slope) * 2 * top / n


def width_general(k_squared, uniform=True):
    ky = 0.1
    rise = (action_general(k_squared, ky, uniform)
            - action_general(k_squared, 0.0, uniform))
    return ky / np.sqrt(2 * rise)


def dirac(eps):
    return (eps**2 - D**2) / A**2


B = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2


def remote(eps):
    # mass term D + B k^2, velocity readjusted to keep the band-edge mass
    root = np.sqrt(A**4 - 4 * B**2 * (D**2 - eps**2))
    return (root - A**2) / (2 * B**2)


C = A**2 / (2 * D) * (mass_ratio - 1) / (mass_ratio + 1)


def unequal(eps):
    # scalar term C k^2 makes hole mass / electron mass = mass_ratio
    b = A**2 + 2 * eps * C
    return (b - np.sqrt(b**2 + 4 * C**2 * (D**2 - eps**2))) / (2 * C**2)


W = A * lattice / (4 * np.sqrt(3))


def warped(eps):
    # honeycomb-lattice size of the trigonal term, field along kx, ky = 0
    s = np.sqrt(np.maximum(D**2 - eps**2, 0))
    k = (-A + np.sqrt(A**2 + 4j * W * s)) / (2 * W)
    return -k.imag**2


assert abs(action_general(dirac) / S0 - 1) < 1e-5
assert abs(width_general(dirac) / sigma - 1) < 1e-3
S_remote, S_unequal = action_general(remote), action_general(unequal)
S_warped = action_general(warped)
S_tanh = action_general(dirac, uniform=False)
width_remote = width_general(remote)
width_tanh = width_general(dirac, uniform=False)
T_spin = tunnel_formula(A, F, (gap + spin_split) / 2, 0.0)
T_gap = tunnel_formula(A, F, (gap + gap_rise) / 2, 0.0)
abrupt = scattering(A, F, D, 0.0, half) / T0
abrupt_sigma = scattering(A, F, D, sigma, half) / tunnel_formula(A, F, D, sigma)

# ky cutoff from the finite drop, averaged over the energy window
n = 20000
E = ((np.arange(n) + 0.5) / n - 0.5) * overlap
k_max = np.sqrt((half - np.abs(E))**2 - D**2) / A
z = k_max / sigma
open_part = erf(z / np.sqrt(2))
second = open_part - np.sqrt(2 / np.pi) * z * np.exp(-z**2 / 2)
cut_current = np.mean(open_part)
cut_width = np.sqrt(np.mean(second) / np.mean(open_part))
k_max_mid = np.sqrt(half**2 - D**2) / A

kT = const.k * temperature / const.e
occupation = np.mean(1 / (1 + np.exp((E - overlap / 2) / kT))
                     - 1 / (1 + np.exp((E + overlap / 2) / kT)))
speed = A * const.e * 1e-9 / const.hbar
mass = D * const.e / speed**2 / const.m_e
kT_star = A * F / (2 * np.pi * D)
channels = np.sqrt(F / A) / (2 * np.pi)                # 1/nm, without T0
J = 2 * const.e**2 / const.h * overlap * T0 * channels * 1e9 * 1e3  # nA/um

print(f"Test: largest relative error of action = {action_error:.1e}")
print(f"Test: largest relative error of scattering T = {scatter_error:.1e}")
for m_, v_, q_ in shape:
    print(f"Test: scaled half gap {m_}: variance*2pi = {v_*2*np.pi:.4f}, "
          f"kurtosis = {q_:.4f}")
print("Test: flux sums at three ky (window 0.2) =",
      ", ".join(f"{f:.4f}" for f in flux_sums))
print(f"Input: gap = {gap} eV, hbar*v = {A} eV nm")
print(f"Input: field = {field_MV_cm} MV/cm = {F:.2f} V/nm")
print(f"Input: band overlap = {overlap} eV, total drop = {drop:.2f} eV")
print(f"Dirac speed = {speed:.3e} m/s")
print(f"Band-edge mass = {mass:.3f} electron masses")
print(f"Tunnel length at ky=0 = {gap/F:.2f} nm")
print(f"Length of field region = {drop/F:.2f} nm")
print(f"Largest decay constant = {D/A:.3f} 1/nm")
print(f"Exponent at ky=0 = {S0:.3f}")
print(f"T at ky=0 = {T0:.3e}")
print(f"Width sigma of ky = {sigma:.4f} 1/nm")
print(f"Width of momentum = {sigma*1e9*const.hbar:.3e} kg m/s")
print(f"T at ky=sigma = {tunnel_formula(A, F, D, sigma):.3e}")
print(f"T at ky=2 sigma = {tunnel_formula(A, F, D, 2*sigma):.3e}")
print(f"Transverse kT* = {kT_star*1e3:.2f} meV"
      f" = {kT_star*const.e/const.k:.0f} K")
print(f"sqrt(F/A)/(2 pi) = {channels:.4f} 1/nm")
print(f"Current per width, g=2, ideal filling, no cutoff = {J:.3f} nA/um")
for f_ in (2.0, 3.0, 5.0, 8.0):
    Fx = f_ * 0.1
    t_ = tunnel_formula(A, Fx, D, 0.0)
    print(f"Field {f_:.0f} MV/cm: exponent {-np.log(t_):.2f}, T0 {t_:.2e}, "
          f"sigma {np.sqrt(Fx/(2*np.pi*A)):.3f} 1/nm")
print(f"Neglected: spin splitting {spin_split} eV, T0 ratio of"
      f" wider-gap spin = {T_spin/T0:.3f}")
print(f"Neglected: gap larger by {gap_rise} eV, T0 ratio = {T_gap/T0:.2e}")
print(f"Neglected: remote-band coefficient = {B:.4f} eV nm^2")
print(f"  exponent = {S_remote:.3f}, T0 ratio = {np.exp(S0-S_remote):.3f},"
      f" sigma ratio = {width_remote/sigma:.3f}")
print(f"Neglected: hole/electron mass {mass_ratio}, exponent ="
      f" {S_unequal:.3f}, T0 ratio = {np.exp(S0-S_unequal):.3f}")
print(f"Neglected: warping, lattice constant {lattice} nm, exponent ="
      f" {S_warped:.3f}, T0 ratio = {np.exp(S0-S_warped):.3f}")
print(f"Neglected: tanh potential, same drop and peak field: exponent ="
      f" {S_tanh:.3f}")
print(f"  T0 ratio = {np.exp(S0-S_tanh):.2e},"
      f" sigma ratio = {width_tanh/sigma:.3f}")
print(f"Neglected: abrupt field ends, T ratio at ky=0 = {abrupt:.3f},"
      f" at ky=sigma = {abrupt_sigma:.3f}")
print(f"ky cutoff at mid-window = {k_max_mid:.3f} 1/nm"
      f" = {k_max_mid/sigma:.2f} sigma")
print(f"ky cutoff: current ratio = {cut_current:.3f},"
      f" rms width ratio = {cut_width:.3f}")
print(f"Contact occupation factor at {temperature:.0f} K = {occupation:.3f}")
print(f"Thermal factor exp(-gap/kT) = {np.exp(-gap/kT):.1e}")
print(f"Largest kinetic energy after tunnelling = {drop-gap:.2f} eV,"
      f" over gap = {(drop-gap)/gap:.3f}")
print("success")
```

It prints:

```
Test: largest relative error of action = 9.7e-08
Test: largest relative error of scattering T = 3.5e-04
Test: scaled half gap 0.5: variance*2pi = 0.9999, kurtosis = 3.0008
Test: scaled half gap 1.2: variance*2pi = 0.9999, kurtosis = 2.9988
Test: flux sums at three ky (window 0.2) = 0.2000, 0.2000, 0.2000
Input: gap = 1.7 eV, hbar*v = 0.35 eV nm
Input: field = 5.0 MV/cm = 0.50 V/nm
Input: band overlap = 0.3 eV, total drop = 2.00 eV
Dirac speed = 5.317e+05 m/s
Band-edge mass = 0.529 electron masses
Tunnel length at ky=0 = 3.40 nm
Length of field region = 4.00 nm
Largest decay constant = 2.429 1/nm
Exponent at ky=0 = 12.970
T at ky=0 = 2.328e-06
Width sigma of ky = 0.4768 1/nm
Width of momentum = 5.028e-26 kg m/s
T at ky=sigma = 1.412e-06
T at ky=2 sigma = 3.151e-07
Transverse kT* = 32.77 meV = 380 K
sqrt(F/A)/(2 pi) = 0.1902 1/nm
Current per width, g=2, ideal filling, no cutoff = 10.296 nA/um
Field 2 MV/cm: exponent 32.43, T0 8.27e-15, sigma 0.302 1/nm
Field 3 MV/cm: exponent 21.62, T0 4.09e-10, sigma 0.369 1/nm
Field 5 MV/cm: exponent 12.97, T0 2.33e-06, sigma 0.477 1/nm
Field 8 MV/cm: exponent 8.11, T0 3.02e-04, sigma 0.603 1/nm
Neglected: spin splitting 0.15 eV, T0 ratio of wider-gap spin = 0.092
Neglected: gap larger by 0.3 eV, T0 ratio = 6.86e-03
Neglected: remote-band coefficient = 0.0381 eV nm^2
  exponent = 13.351, T0 ratio = 0.683, sigma ratio = 1.010
Neglected: hole/electron mass 1.2, exponent = 12.970, T0 ratio = 1.000
Neglected: warping, lattice constant 0.32 nm, exponent = 12.742, T0 ratio = 1.257
Neglected: tanh potential, same drop and peak field: exponent = 16.990
  T0 ratio = 1.80e-02, sigma ratio = 0.725
Neglected: abrupt field ends, T ratio at ky=0 = 1.784, at ky=sigma = 1.875
ky cutoff at mid-window = 1.505 1/nm = 3.16 sigma
ky cutoff: current ratio = 0.894, rms width ratio = 0.879
Contact occupation factor at 300 K = 0.881
Thermal factor exp(-gap/kT) = 2.8e-29
Largest kinetic energy after tunnelling = 0.30 eV, over gap = 0.176
success
```
